\section*{Terrace widths of stepped fcc surfaces: limits, scaling and Pt(997)}

A surface cut slightly off a dense plane of an fcc crystal is a staircase. This guide finds its terrace width, follows the width to many and to few rows, and evaluates the results for a free-standing platinum crystal cut along (997). At each \textbf{Predict}, pause and answer before reading on.

\subsection*{Premises and dimensional analysis}

The atoms sit at the sites of a rigid, bulk-terminated fcc lattice with cubic edge $a$ and nearest-neighbour distance $a_{nn}=a/\sqrt2$. Steps are one layer high and, until mixed steps are introduced, straight and equally spaced. The terrace width $L$ is measured along the terrace plane, perpendicular to the step edge. The period $P$ is measured in the mean surface plane.

\textbf{Predict.} How can $L$ depend on $a_{nn}$?

The lattice supplies one length and the Miller indices are pure numbers, so
\begin{equation}
L=a_{nn}\,f(h,k,l),\qquad \theta=g(h,k,l),
\end{equation}
where $\theta$ is the angle between the terrace and the mean surface. Two lengths of the (111) terrace are useful, the spacing $w$ of close-packed rows and the spacing $d$ of layers:
\begin{equation}
w=\frac{\sqrt3}{2}a_{nn},\qquad d=\sqrt{\frac23}\,a_{nn},\qquad \frac dw=\frac{2\sqrt2}{3}.
\end{equation}
For lengths in nanometres, take a model crystal with an assumed $a_{nn}$ of 0.28 nm. Then $w$ is 0.242 nm and $d$ is 0.229 nm. Lengths in nanometres below belong to this model; angles and widths in units of $w$ follow from the indices.

\subsection*{From facets to indices}

For $h\ge k\ge l\ge0$, comparison of components gives the microfacet decomposition
\begin{equation}
(hkl)=l(111)+(k-l)(110)+(h-k)(100).
\end{equation}
For (997) it reads $7(111)+2(110)$. Since $2(110)=(111)+(11\overline1)$, it is also $8(111)+(11\overline1)$.

\textbf{Predict.} If a terrace has $n$ rows, how many row intervals does it contain?

It contains $n-1$, and one step facet joins its edge to the next terrace. Take $\mathbf e=\frac a2[1\overline10]$ along the edge, $\mathbf t=\frac a2[10\overline1]$ to the next terrace row, and $\mathbf s=\frac a2[\overline10\overline1]$ down the step. The vector area of one period, per edge atom, is
\begin{equation}
\mathbf e\times[(n-1)\mathbf t+\mathbf s]
=\frac{a^2}{4}\left[(n-1)(1,1,1)+(1,1,-1)\right].
\end{equation}
The bracket is $(n,n,n-2)$, the normal of the surface called $n(111)\times(111)$. Its value for $n=9$ is (997).

A (100) step facet contributes one square cell, with vector area $\frac{a^2}{4}(2,0,0)$. Hence $n(111)\times(100)$ is $(n+1,n-1,n-1)$. Exchanging the roles of terrace and step gives $2(n-1)(100)+(111)$, so $n(100)\times(111)$ is $(2n-1,1,1)$.

\subsection*{From facets to widths}

\textbf{Predict.} Does the step facet add to the width measured along the terrace?

Yes, through its projection. In units of one terrace cell, the projected area of the step cell is
\begin{equation}
\frac{(1,1,-1)\cdot(1,1,1)}{3}=\frac13,\qquad
\frac{(2,0,0)\cdot(1,1,1)}{3}=\frac23,\qquad
\frac{(1,1,1)\cdot(2,0,0)}{4}=\frac12
\end{equation}
for the three families in the order introduced. Adding $n-1$ intervals gives
\begin{equation}
L_{111\times111}=\left(n-\frac23\right)w,\quad
L_{111\times100}=\left(n-\frac13\right)w,\quad
L_{100\times111}=\left(n-\frac12\right)a_{nn}.
\end{equation}

For nine rows the three families compare as follows.

\begin{center}
\begin{tabular}{llll}
surface & indices & model width (nm) & $\theta$ (degrees)\\
$9(111)\times(111)$ & (997) & 2.02 & 6.45\\
$9(111)\times(100)$ & (10,8,8) & 2.10 & 6.21\\
$9(100)\times(111)$ & (17,1,1) & 2.38 & 4.76
\end{tabular}
\end{center}

The angles follow from the layer height divided by $L$; this height is $d$ on (111) terraces and $a/2$ on (100) terraces. The Pt(997) terrace is 8.333 row spacings wide.

\subsection*{Many rows}

Now follow $n(111)\times(111)$.

\textbf{Predict.} How does the relative error of the simple estimate $L\approx nw$ fall with $n$?

The offset is a fixed length, so its relative size falls as $1/n$:
\begin{equation}
L=nw\left(1-\frac{2}{3n}\right),\qquad
\frac{nw-L}{L}=\frac{2}{3n-2}.
\end{equation}
This error is below a chosen tolerance $\epsilon$ when
\begin{equation}
n>\frac23+\frac{2}{3\epsilon}.
\end{equation}
For $\epsilon$ = 0.01 the first such integer is 68. For (997) the error is 8.00 percent.

The angle obeys
\begin{equation}
\tan\theta=\frac dL=\frac{2\sqrt2}{3n-2},\qquad
\theta=\frac{2\sqrt2}{3n}\left[1+\frac{2}{3n}+O(n^{-2})\right].
\end{equation}
For (997) the leading term gives 6.00 degrees, the corrected form 6.447 degrees, and the arctangent 6.455 degrees.

The period is the hypotenuse of a triangle with sides $L$ and $d$:
\begin{equation}
\frac Pw=\sqrt{\left(n-\frac23\right)^2+\frac89}
=n-\frac23+\frac{4}{9n}+O(n^{-2}).
\end{equation}
For (997), $P/w$ is 8.3865, and the three displayed terms give 8.3827. The model period is 2.034 nm.

The number of edge atoms per area of mean surface is
\begin{equation}
\rho=\frac{1}{a_{nn}P}
=\frac{2}{\sqrt3\,n\,a_{nn}^2}\left[1+\frac{2}{3n}+O(n^{-2})\right].
\end{equation}
In the model (997) surface it is 1.76 per square nanometre.

At equal $n$, a (100) step makes the (111) terrace wider by $w/3$ than a (111) step does, a relative gain tending to $1/(3n)$. The (100) terrace keeps a finite ratio to the $n(111)\times(111)$ terrace:
\begin{equation}
\frac{L_{100\times111}}{L_{111\times111}}
=\frac{2}{\sqrt3}\left[1+\frac{1}{6n}+O(n^{-2})\right].
\end{equation}

\subsection*{Few rows}

\textbf{Predict.} At which $n$ do terrace and step facet become equal partners?

At $n=2$ the decomposition is $(111)+(11\overline1)=(220)$, parallel to (110), with one cell of each facet. This is the smallest $n$ allowed by $l\ge0$. The other two families meet at $n=2$ in (311), where the names terrace and step can be exchanged.

A second crossover compares lengths. Setting $L=d$, or $\theta=\pi/4$, gives
\begin{equation}
n_c=\frac{2+2\sqrt2}{3},
\end{equation}
which is 1.61. Thus $L>d$ for each integer $n\ge2$. On the other side, $L\ll d$,
\begin{equation}
P=d+\frac{L^2}{2d}+O\left(\frac{L^4}{d^3}\right).
\end{equation}
Continuing the family to $n=1$ leaves $(11\overline1)$, the step facet alone, with $L=w/3$ and $P=w$. The two displayed terms give $P/w$ = 1.0017.

\subsection*{Mixed steps}

Let $p=k-l$ and $q=h-k$, not both zero. The parts of (110) and (100) perpendicular to (111) have squared length $2/3$ and scalar product $1/3$, so they enclose the angle $\pi/3$. The index vector therefore has the components $(3l+2p+q)/\sqrt3$ along (111) and $\sqrt{2(p^2+pq+q^2)/3}$ across it. With $L=d\cot\theta$ as the mean width between one-layer steps,
\begin{equation}
\frac Lw=\frac{2(3l+2p+q)}{3\sqrt{p^2+pq+q^2}}.
\end{equation}

\textbf{Predict.} Does a small admixture $q$ widen or narrow the terraces if $l$ and $p$ are fixed and $l>0$?

It narrows them. Expansion at the two ends gives
\begin{equation}
\frac Lw=\frac{2l}{p}+\frac43-\frac{l}{p}\,\frac qp+\cdots\quad(q\ll p),
\end{equation}
\begin{equation}
\frac Lw=\frac{2l}{q}+\frac23+\left(1-\frac lq\right)\frac pq+\cdots\quad(p\ll q).
\end{equation}
The crossover is $p=q$, where the mean step direction lies midway between the two close-packed edge directions and $L/w=2(l+p)/(\sqrt3\,p)$.

As an example, double (997) to (18,18,14), which is the same plane, and add one (100). The result is (19,18,14), with $l=14$, $p=4$ and $q=1$. Its mean width is 7.419 row spacings; the first-order form gives 7.458.

\subsection*{Misalignment against discreteness}

Let the cut miss its target by a small angle $\delta$ toward the terrace plane, with the step azimuth unchanged.

\textbf{Predict.} Does the resulting change of width grow as $n$ or as $n^2$?

Differentiating $L=d\cot\theta$ gives $dL/d\theta=-(d^2+L^2)/d$, so to first order in $\delta$
\begin{equation}
\Delta L=\frac{P^2}{d}\,\delta .
\end{equation}
For large $n$ this grows as $n^2$. At $n=2$ it is $2\sqrt2\,w\delta$. The mean width changes by one full row spacing when $P^2=dw/\delta$, hence at
\begin{equation}
n_\delta=\frac23+\sqrt{\frac{2\sqrt2}{3\delta}-\frac89}.
\end{equation}
For a misalignment of 0.1 degrees, $n_\delta$ is 23.9. Pt(997) lies below this crossover: its mean width changes by 0.130 row spacings.

\subsection*{Heating against misalignment}

\textbf{Predict.} What does uniform thermal expansion do to $\theta$?

Nothing: it rescales $a_{nn}$ and leaves the indices alone. With linear expansion coefficient $\alpha$, to first order in $\alpha\Delta T$,
\begin{equation}
\frac{\Delta L}{L}=\alpha\,\Delta T
\end{equation}
for each $n$. The compiled value for Pt at 293 K is 8.8 ppm/K (Kaye and Laby Online, NPL). Taking it as constant over a rise of 10 K from that temperature, the widths grow by 88.0 parts per million.

The misalignment that changes $L$ by the same amount follows from $P^2\delta_T/d=L\,\alpha\Delta T$:
\begin{equation}
\delta_T=\alpha\,\Delta T\,\sin\theta\cos\theta
\simeq\frac{2\sqrt2}{3n}\,\alpha\,\Delta T\quad(n\gg1).
\end{equation}
For Pt(997) it is 9.83 microradians. The misalignment of 0.1 degrees exceeds it, so of these two disturbances misalignment changes the terrace width more.